# Petermann Factor of Two Coupled Cavities with Balanced Gain and Loss: verification in Python

```python
# Result under test: two resonant cavities with coupling rate kappa, amplitude
# gain rate g in cavity 1 and amplitude loss rate g in cavity 2 (g < kappa)
# have supermodes with Petermann factor K = 1/(1 - (g/kappa)^2).
# Fields vary as exp(-i omega t); da/dt = -i H a + noise.
# K = (l.l)(r.r)/|l.r|^2 with left and right eigenvectors l, r of H.
# Frequencies named *_ghz are angular rates divided by 2 pi, in GHz.
import numpy as np
from scipy.linalg import eig
from scipy.integrate import solve_ivp
from scipy.constants import c, h, k as k_boltzmann, pi


def hamiltonian(gain, loss, coupling, detuning=0.0):
    return np.array([[detuning / 2 + 1j * gain, coupling],
                     [coupling, -detuning / 2 - 1j * loss]], dtype=complex)


def modes(matrix):
    """Eigenvalues, unit left and right vectors, Petermann factors."""
    values, left, right = eig(matrix, left=True, right=True)
    overlap = np.sum(left.conj() * right, axis=0)
    norms = (np.sum(abs(left)**2, axis=0) * np.sum(abs(right)**2, axis=0))
    return values, left, right, norms / abs(overlap)**2


def k_resonant(ratio):
    return 1 / (1 - ratio**2)


def k_detuned(gain, coupling, detuning):
    w = detuning / 2 + 1j * gain
    return 0.5 + (abs(w)**2 + coupling**2) / (2 * abs(coupling**2 + w**2))


def noise_covariance(matrix, feeds, duration):
    """Integrate C = <a a^dagger> from zero, photons fed at rates feeds."""
    source = np.diag(feeds).astype(complex)

    def slope(t, flat):
        cov = flat.reshape(2, 2)
        return (-1j * matrix @ cov + 1j * cov @ matrix.conj().T
                + source).ravel()
    run = solve_ivp(slope, (0, duration), np.zeros(4, dtype=complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[:, -1].reshape(2, 2)


# Resonant formula, eigenvalues, mode overlap and common loss
for ratio in (0.1, 0.4, 0.8, 0.95):
    H = hamiltonian(ratio, ratio, 1.0)
    values, left, right, K = modes(H)
    assert np.allclose(K, k_resonant(ratio), rtol=1e-9)
    root = np.sqrt(1 - ratio**2)
    assert np.allclose(np.sort(values.real), [-root, root], atol=1e-9)
    assert np.allclose(values.imag, 0, atol=1e-9)
    assert np.isclose(abs(np.vdot(right[:, 0], right[:, 1])), ratio,
                      atol=1e-9)
    K_shifted = modes(H - 0.3j * np.eye(2))[3]
    assert np.allclose(K_shifted, K, rtol=1e-9)

# Detuned formula, also beyond g = kappa
for gain, detuning in ((0.8, 0.1), (0.8, 1.0), (1.3, 0.0), (0.5, -2.0)):
    K = modes(hamiltonian(gain, gain, 1.0, detuning))[3]
    assert np.allclose(K, k_detuned(gain, 1.0, detuning), rtol=1e-9)

# Worked example: rough typical values for hybrid III-V/silicon microrings
wavelength = 1550e-9
kappa_ghz, g_ghz = 10.0, 8.0
group_index, radius = 4.0, 10e-6
dn_dt = 1.8e-4
temperature = 300.0
alpha = 3.0
backscatter_ghz = 0.5
inversion_factor = 1.5

ratio = g_ghz / kappa_ghz
nu = c / wavelength
H_ghz = hamiltonian(g_ghz, g_ghz, kappa_ghz)
values, left, right, K_modes = modes(H_ghz)
upper = int(np.argmax(values.real))
K = K_modes[upper]
r_upper = right[:, upper] / right[0, upper]
self_product = r_upper @ r_upper
norm_r = np.vdot(r_upper, r_upper).real
assert np.isclose(norm_r, 2) and np.isclose(K, norm_r**2
                                            / abs(self_product)**2)
omega_ghz = values[upper].real
splitting_ghz = 2 * omega_ghz
splitting_nm = wavelength**2 * splitting_ghz * 1e9 / c * 1e9
quality = nu / (2 * g_ghz * 1e9)
beat_ns = 1 / (2 * omega_ghz)

# Noise meaning of K: the same photon feed into either cavity
H_rate = 2 * pi * H_ghz                       # rad/ns
H_orthogonal = 2 * pi * hamiltonian(0, 0, kappa_ghz)
feed = 2 * (2 * pi * g_ghz)                   # photons/ns, least value 2g
for feeds in ((feed, 0.0), (0.0, feed)):
    cov = noise_covariance(H_rate, feeds, beat_ns)
    photons = np.trace(cov).real
    reference = np.trace(noise_covariance(H_orthogonal, feeds,
                                          beat_ns)).real
    assert np.isclose(photons / reference, k_resonant(ratio), rtol=1e-6)
    for m in range(2):
        l, r = left[:, m], right[:, m]
        in_mode = (l.conj() @ cov @ l).real / abs(np.vdot(l, r))**2
        assert np.isclose(in_mode, feed * beat_ns * k_resonant(ratio) / 2,
                          rtol=1e-6)
mode_rate = in_mode / beat_ns

# Sizes of neglected effects
shift_per_kelvin = nu * dn_dt / group_index / 1e9
thermal = {}
for mismatch in (0.1, 1.0):
    v, _, _, kk = modes(hamiltonian(g_ghz, g_ghz, kappa_ghz,
                                    mismatch * shift_per_kelvin))
    thermal[mismatch] = (kk[0], v.imag.max())
K_high_ratio = modes(hamiltonian(1.05 * ratio, 1.05 * ratio, 1.0))[3][0]
gain_drop = 0.05 * g_ghz
K_gain_drop = modes(hamiltonian(g_ghz - gain_drop, g_ghz, kappa_ghz,
                                alpha * gain_drop))[3][0]
# Clockwise and counter-clockwise waves, backscattering in ring 1 only
H_four = (np.kron(H_ghz, np.eye(2))
          + backscatter_ghz * np.kron(np.diag([1, 0]),
                                      np.array([[0, 1], [1, 0]])))
K_four = modes(H_four)[3]
assert np.allclose(K_four, k_detuned(g_ghz, kappa_ghz, backscatter_ghz),
                   rtol=1e-7)
# Passive loss g in the gain ring doubles the gross gain needed
feed_factor = inversion_factor * (g_ghz + g_ghz) / g_ghz
fsr_ghz = c / (group_index * 2 * pi * radius) / 1e9
thermal_photons = 1 / np.expm1(h * nu / (k_boltzmann * temperature))

print("INPUTS (rough typical values)")
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"optical frequency = {nu/1e12:.1f} THz")
print(f"coupling rate kappa/2pi = {kappa_ghz:.1f} GHz")
print(f"amplitude gain and loss rate g/2pi = {g_ghz:.1f} GHz")
print(f"group index = {group_index:.1f}, radius = {radius*1e6:.0f} um")
print(f"thermo-optic coefficient = {dn_dt:.1e} per K")
print("RESULTS")
print(f"ratio g/kappa = {ratio:.2f}")
print(f"eigenfrequency offset Omega/2pi = {omega_ghz:.2f} GHz")
print(f"upper mode, second entry = {r_upper[1]:.2f}")
print(f"r^T r = {self_product:.2f}, squared modulus = "
      f"{abs(self_product)**2:.2f}")
print(f"r^dagger r = {norm_r:.2f}")
print(f"overlap of unit supermodes = "
      f"{abs(np.vdot(right[:, 0], right[:, 1])):.2f}")
print(f"Petermann factor K = {K:.3f}")
print(f"K if 0.8 is the energy-rate ratio = {k_resonant(ratio/2):.2f}")
print(f"mode splitting = {splitting_ghz:.1f} GHz = {splitting_nm:.3f} nm")
print(f"Q of the lossy ring = {quality:.0f}")
print(f"beat time pi/Omega = {beat_ns*1e3:.1f} ps")
print(f"least photon feed S = 2g = {feed:.1f} per ns")
print(f"noise rate per mode S K/2 = {mode_rate:.1f} per ns")
print(f"noise photons per direction after one beat = {photons:.1f}")
print(f"same with orthogonal modes = {reference:.2f}")
print("NEGLECTED EFFECTS")
print(f"thermal shift of a ring = {shift_per_kelvin:.2f} GHz/K")
for mismatch, (kk, growth) in thermal.items():
    print(f"mismatch {mismatch:.1f} K: K = {kk:.2f}, "
          f"largest modal gain/2pi = {growth:.2f} GHz")
print(f"g/kappa 5 percent higher: K = {K_high_ratio:.2f}")
print(f"linewidth enhancement factor alpha = {alpha:.1f}")
print(f"gain 5 percent lower, with index shift: K = {K_gain_drop:.2f}")
print(f"backscattering {backscatter_ghz:.1f} GHz in ring 1: "
      f"K = {K_four[0]:.2f}")
print(f"inversion factor = {inversion_factor:.1f}")
print(f"feed S rises by passive loss and inversion: x {feed_factor:.1f}")
print(f"free spectral range = {fsr_ghz:.0f} GHz")
print(f"kappa/2pi over free spectral range = {kappa_ghz/fsr_ghz:.4f}")
print(f"thermal photons at {temperature:.0f} K = {thermal_photons:.1e}")
print("verified")
```

Printed output:

```
INPUTS (rough typical values)
wavelength = 1550 nm
optical frequency = 193.4 THz
coupling rate kappa/2pi = 10.0 GHz
amplitude gain and loss rate g/2pi = 8.0 GHz
group index = 4.0, radius = 10 um
thermo-optic coefficient = 1.8e-04 per K
RESULTS
ratio g/kappa = 0.80
eigenfrequency offset Omega/2pi = 6.00 GHz
upper mode, second entry = 0.60-0.80j
r^T r = 0.72-0.96j, squared modulus = 1.44
r^dagger r = 2.00
overlap of unit supermodes = 0.80
Petermann factor K = 2.778
K if 0.8 is the energy-rate ratio = 1.19
mode splitting = 12.0 GHz = 0.096 nm
Q of the lossy ring = 12088
beat time pi/Omega = 83.3 ps
least photon feed S = 2g = 100.5 per ns
noise rate per mode S K/2 = 139.6 per ns
noise photons per direction after one beat = 23.3
same with orthogonal modes = 8.38
NEGLECTED EFFECTS
thermal shift of a ring = 8.70 GHz/K
mismatch 0.1 K: K = 2.73, largest modal gain/2pi = 0.58 GHz
mismatch 1.0 K: K = 1.53, largest modal gain/2pi = 4.11 GHz
g/kappa 5 percent higher: K = 3.40
linewidth enhancement factor alpha = 3.0
gain 5 percent lower, with index shift: K = 2.48
backscattering 0.5 GHz in ring 1: K = 2.76
inversion factor = 1.5
feed S rises by passive loss and inversion: x 3.0
free spectral range = 1193 GHz
kappa/2pi over free spectral range = 0.0084
thermal photons at 300 K = 3.7e-14
verified
```
